# Solution key: multiphonon resonant Raman overtones of a defect in a gate oxide

## Question

A point defect in a gate oxide, taken as a model oxygen vacancy, has a ground electronic level $g$ and one excited level $e$. One vibrational mode of angular frequency $\Omega$ couples to the transition. With $\varepsilon=\hbar\Omega$ and energies measured from the vibrational ground level of $g$, the Hamiltonians are

$$H_g=\varepsilon\,a^\dagger a,\qquad H_e=E_0+\varepsilon\,b^\dagger b,\qquad b=a-s,\quad s=\sqrt S .$$

Here $[a,a^\dagger]=1$, $E_0$ is the zero-phonon energy and $S$ is the Huang–Rhys factor. The temperature is zero, so the defect starts in $|0\rangle$ with $a|0\rangle=0$. A laser has photon energy $E=\hbar\omega_L$. The scattered photon has energy $E-n\varepsilon$ and leaves the defect in $|n\rangle$, the $n$-phonon level of $g$.

(a) Define the Raman amplitude and the complex line-shape function $\Phi$. Show that the absorption determines $\Phi$.

(b) By a calculation in time, derive

$$\boxed{A_n(E)=\frac{S^{n/2}}{\sqrt{n!}}\sum_{k=0}^{n}(-1)^k\binom nk\,\Phi(E-k\varepsilon)}$$

and the intensity far below resonance,

$$\boxed{R_n\simeq\frac{n!\,S^n\varepsilon^{2n}}{\delta^{2n+2}}},\qquad \delta=E_0-E .$$

(c) Derive both results again by an operator method in energy.

(d) State what each route assumes.

(e) Evaluate the model for assumed values $S=$ 3, $\varepsilon=$ 50 meV, $E_0=$ 3.0 eV and a level half width $\gamma=$ 10 meV, with laser energies of 3.12 eV and 2.2 eV.

## (a) Amplitude and line shape

**Premises.** The electronic dipole matrix element does not depend on the vibrational coordinate (Condon approximation). Of the Kramers–Heisenberg amplitude the resonant term of the level $e$ is kept. All vibrational levels of $e$ have the same half width $\gamma>0$.

Let $|\tilde m\rangle$ be the eigenstate of $b^\dagger b$ with eigenvalue $m$. With the constant dipole factors removed, the amplitude is

$$A_n(E)=\sum_{m=0}^\infty\frac{\langle n|\tilde m\rangle\langle\tilde m|0\rangle}{E_0+m\varepsilon-E-i\gamma}=\langle n|G(E)|0\rangle,\qquad G(E)=(H_e-E-i\gamma)^{-1}. \tag{1}$$

The reduced intensity is $R_n=|A_n|^2$. It omits the constant dipole factors and the frequency factors of the cross section. Both $A_n$ and $\Phi$ have the dimension of an inverse energy.

The line-shape function is the amplitude for return to the initial state:

$$\Phi(E)=A_0(E)=\sum_m\frac{|\langle\tilde m|0\rangle|^2}{E_0+m\varepsilon-E-i\gamma}. \tag{2}$$

Its imaginary part is

$$\operatorname{Im}\Phi(E)=\sum_m|\langle\tilde m|0\rangle|^2\,\frac{\gamma}{(E_0+m\varepsilon-E)^2+\gamma^2}.$$

This is $\pi$ times a sum of normalised Lorentzians, weighted by the Franck–Condon factors. By the golden rule with Lorentzian levels, it is proportional to the absorption rate at fixed field amplitude. In this convention $\operatorname{Im}\Phi$ is the absorption.

Each term of (2) has its pole at $E=E_0+m\varepsilon-i\gamma$, in the lower half plane, and falls as $1/|E|$ at large $|E|$. Cauchy's theorem then gives, term by term,

$$\operatorname{Re}\Phi(E)=\frac1\pi\,\mathrm P\!\!\int_{-\infty}^{\infty}\frac{\operatorname{Im}\Phi(E')}{E'-E}\,dE'. \tag{3}$$

The absorption with its normalisation $\int\operatorname{Im}\Phi\,dE=\pi$ therefore fixes the complex $\Phi$. Once the boxed relation is proved, the absorption together with $S$ and $\varepsilon$ fixes every $A_n$. This is the sense in which the relation is a transform.

## (b) First derivation: evolution in time

**Step 1: amplitude as a time integral.** Let $\tau$ be time divided by $\hbar$. For real $X$ and $\gamma>0$,

$$\frac1{X-i\gamma}=i\int_0^\infty d\tau\,e^{-iX\tau-\gamma\tau}.$$

Applied to each level of $H_e$ this turns (1) into

$$A_n(E)=i\int_0^\infty d\tau\,e^{iE\tau-\gamma\tau}\,\langle n|e^{-iH_e\tau}|0\rangle. \tag{4}$$

**Step 2: displaced form of $H_e$.** Define $D(s)=e^{s(a^\dagger-a)}$. It satisfies $D(s)\,a\,D^\dagger(s)=a-s=b$, hence

$$H_e=D(s)\,(E_0+\varepsilon a^\dagger a)\,D^\dagger(s).$$

The state $D^\dagger(s)|0\rangle=D(-s)|0\rangle$ is the coherent state with eigenvalue $-s$ of $a$. Written out, it is $|{-s}\rangle=e^{-S/2}e^{-sa^\dagger}|0\rangle$. Under $e^{-i\varepsilon\tau a^\dagger a}$ its eigenvalue becomes $-sz$, where

$$z=e^{-i\varepsilon\tau},\qquad |z|=1 .$$

Therefore

$$e^{-iH_e\tau}|0\rangle=e^{-iE_0\tau}D(s)|{-sz}\rangle .$$

**Step 3: last displacement.** Since $[sa^\dagger,-sa]=S$ is a number, the Baker–Campbell–Hausdorff formula gives

$$D(s)=e^{-S/2}e^{sa^\dagger}e^{-sa}.$$

The right factor acts on an eigenstate of $a$ and yields the number $e^{-s(-sz)}=e^{Sz}$. What remains is a product of two exponentials of $a^\dagger$:

$$D(s)|{-sz}\rangle=e^{-S/2}e^{Sz}e^{-S/2}\,e^{sa^\dagger}e^{-sza^\dagger}|0\rangle=e^{-S(1-z)}\,e^{s(1-z)a^\dagger}|0\rangle .$$

Projection on $|n\rangle$, with $(a^\dagger)^n|0\rangle=\sqrt{n!}\,|n\rangle$, gives

$$\langle n|e^{-iH_e\tau}|0\rangle=e^{-iE_0\tau}\,e^{-S(1-z)}\,\frac{S^{n/2}(1-z)^n}{\sqrt{n!}}. \tag{5}$$

**Step 4: binomial expansion.** For $n=0$, equations (4) and (5) give

$$\Phi(E)=i\int_0^\infty d\tau\,e^{i(E-E_0)\tau-\gamma\tau}\,e^{-S(1-z)}. \tag{6}$$

For general $n$ the integrand carries the extra factor

$$(1-z)^n=\sum_{k=0}^n(-1)^k\binom nk e^{-ik\varepsilon\tau}.$$

The phase $e^{-ik\varepsilon\tau}$ replaces $E$ by $E-k\varepsilon$ in (6). Integration term by term yields the first boxed result.

**Step 5: Franck–Condon weights.** Expanding $e^{Sz}$ in (6) and integrating gives

$$\Phi(E)=\sum_{m=0}^\infty\frac{p_m}{E_0+m\varepsilon-E-i\gamma},\qquad p_m=e^{-S}\frac{S^m}{m!}. \tag{7}$$

The weights form a Poisson distribution, with $\sum_mp_m=1$.

**Step 6: far below resonance.** Let $\delta=E_0-E>0$ and $x_m=\delta+m\varepsilon-i\gamma$. The relation needs the sum

$$\sum_{k=0}^n\frac{(-1)^k\binom nk}{x+k\varepsilon}=\frac{n!\,\varepsilon^n}{\prod_{j=0}^n(x+j\varepsilon)}. \tag{8}$$

To prove it, expand the right side in partial fractions. The residue at $x=-k\varepsilon$ is

$$\frac{n!\,\varepsilon^n}{\prod_{j\ne k}(j-k)\varepsilon}=\frac{n!}{(-1)^k\,k!\,(n-k)!}=(-1)^k\binom nk,$$

which is the coefficient on the left. Inserting (7) and (8) in the transform relation gives

$$A_n=\sqrt{n!}\,S^{n/2}\varepsilon^n\sum_{m=0}^\infty\frac{p_m}{\prod_{j=0}^n(x_m+j\varepsilon)}. \tag{9}$$

Every factor obeys $|x_m+j\varepsilon|\ge\delta$. Multiplied by $\delta^{n+1}$, the summand is thus bounded by $p_m$, whose sum converges. At fixed $S$, $\varepsilon$ and $\gamma$ the limit $\delta\to\infty$ may be taken inside the sum, where each factor divided by $\delta$ tends to 1. Hence

$$\delta^{n+1}A_n\to\sqrt{n!}\,S^{n/2}\varepsilon^n ,$$

and the square is the second boxed result. The same bound shows that, for every $\delta>0$,

$$R_n\le\frac{n!\,S^n\varepsilon^{2n}}{\delta^{2n+2}}. \tag{10}$$

## (c) Second derivation: ladder relation for the resolvent

This route starts again from (1).

**Step 1: move $b$ through the resolvent.** From $[b,b^\dagger b]=b$ follows $bH_e=(H_e+\varepsilon)b$. Subtracting $(E+i\gamma)b$ on both sides gives

$$b\,(H_e-E-i\gamma)=\big(H_e-(E-\varepsilon)-i\gamma\big)\,b .$$

Multiply by $G(E-\varepsilon)$ from the left and by $G(E)$ from the right:

$$b\,G(E)=G(E-\varepsilon)\,b. \tag{11}$$

Removing one quantum lowers the energy argument by $\varepsilon$.

**Step 2: act on the initial state.** Because $a|0\rangle=0$, the initial state is an eigenstate of $b$ with $b|0\rangle=-s|0\rangle$. With $a=b+s$ and (11),

$$a\,G(E)|0\rangle=G(E-\varepsilon)\,b|0\rangle+s\,G(E)|0\rangle=s\,[G(E)-G(E-\varepsilon)]\,|0\rangle. \tag{12}$$

**Step 3: recursion.** Project (12) on $\langle n-1|$ and use $\langle n-1|a=\sqrt n\,\langle n|$:

$$\sqrt n\,A_n(E)=s\,[A_{n-1}(E)-A_{n-1}(E-\varepsilon)]. \tag{13}$$

**Step 4: solution.** Let $T$ be the shift $(Tf)(E)=f(E-\varepsilon)$. Then (13) reads $A_n=(s/\sqrt n)(1-T)A_{n-1}$. Repeated down to $A_0=\Phi$, it gives

$$A_n=\frac{s^n}{\sqrt{n!}}(1-T)^n\Phi=\frac{S^{n/2}}{\sqrt{n!}}\sum_{k=0}^n(-1)^k\binom nk T^k\Phi .$$

Since $T^k\Phi(E)=\Phi(E-k\varepsilon)$, this is the first boxed result.

**Step 5: far below resonance.** Write $x=\delta-i\gamma$ with $\delta>0$, and

$$H'=H_e-E_0=S\varepsilon+\varepsilon a^\dagger a-s\varepsilon(a+a^\dagger),$$

so that $G=(x+H')^{-1}$. The finite geometric series with its remainder is

$$G=\sum_{j=0}^{n}\frac{(-H')^j}{x^{j+1}}+\frac{(-H')^{n+1}}{x^{n+1}}\,G .$$

Take its matrix element between $\langle n|$ and $|0\rangle$. One factor $H'$ raises the phonon number by at most one, so the terms with $j<n$ vanish. For $j=n$ every factor must raise, which gives

$$\langle n|(-H')^n|0\rangle=(s\varepsilon)^n\langle n|(a^\dagger)^n|0\rangle=\sqrt{n!}\,S^{n/2}\varepsilon^n .$$

In the remainder, $H'^{\,n+1}|n\rangle$ has a finite norm independent of $\delta$. Since $H'=\varepsilon b^\dagger b$ has no negative eigenvalue, the norm of $G$ is at most $1/\delta$. Therefore

$$A_n=\frac{\sqrt{n!}\,S^{n/2}\varepsilon^n}{(\delta-i\gamma)^{n+1}}+O(\delta^{-n-2}),$$

whose squared modulus has the second boxed result as its leading term.

**Sum rule as a check.** From $(G^\dagger)^{-1}-G^{-1}=2i\gamma$ follows $G-G^\dagger=2i\gamma\,G^\dagger G$. The expectation value in $|0\rangle$, with the complete set $|n\rangle$ inserted, is

$$\sum_{n=0}^\infty R_n(E)=\frac{\operatorname{Im}\Phi(E)}{\gamma}. \tag{14}$$

The reduced intensities, elastic line included, must add up to the absorption divided by $\gamma$.

## (d) What each route assumes

Both routes start from (1) and share its premises: one excited electronic level, the Condon approximation, the resonant term and a common $\gamma$. The remaining premises enter at different places.

| Premise | First derivation | Second derivation |
|---|---|---|
| Zero temperature | $D^\dagger(s)$ turns the initial state into a coherent state | $b$ acting on the initial state gives $-s$ times that state |
| Linear displacement, equal frequencies | $H_e$ is a displaced copy of $E_0+H_g$ | $b=a-s$ lowers $H_e$ by one quantum $\varepsilon$ |
| Common half width | one factor $e^{-\gamma\tau}$ for all levels | $\gamma$ is a number and commutes with $b$ |
| Condition on $\gamma$ | $\gamma>0$, so that the time integral converges | $H_e-E+k\varepsilon-i\gamma$ has an inverse for $k=0,\dots,n$ |

The last row differs in strength. For $\gamma>0$ both conditions hold. For $\gamma=0$ the modulus of (5) is periodic in $\tau$ and does not decay, so (4) fails to converge. The second route still holds at $\gamma=0$ if none of the energies $E-k\varepsilon$ equals a level of $H_e$.

The first route delivers the Poisson weights (7) along with the relation. The second leaves $\Phi$ unspecified, and this makes an extension immediate. Let $H_e$ contain an additional self-adjoint term $H_R$ that acts on other vibrational modes, and let these modes begin and end in the same state $|r\rangle$, with energies measured from the initial level. Then $b$ commutes with $H_R$, and steps 1 to 4 hold unchanged with $\Phi(E)=\langle 0,r|G(E)|0,r\rangle$. The function $\Phi$ now describes the absorption band with all modes included. In the first route the same extension multiplies (5) by $\langle r|e^{-iH_R\tau}|r\rangle$ for every $n$.

If the initial state were $|l\rangle$ with $l>0$, then $b|l\rangle=\sqrt l\,|l-1\rangle-s|l\rangle$, and (12) would gain a term. The boxed relation is therefore derived here for $l=0$.

The sign of the displacement is a convention. Replacing $s$ by $-s$ multiplies $A_n$ by $(-1)^n$ and leaves $R_n$ unchanged.

## (e) Evaluation of the model

**Near resonance.** At $E=$ 3.12 eV the laser lies 120 meV above the zero-phonon energy. Equation (7) gives the following dimensionless values.

| $k$ | $\varepsilon\operatorname{Re}\Phi(E-k\varepsilon)$ | $\varepsilon\operatorname{Im}\Phi(E-k\varepsilon)$ |
|---|---|---|
| 0 | −0.0746 | 0.370 |
| 1 | 0.249 | 0.291 |
| 2 | 0.430 | 0.152 |

For the line with two phonons the relation reads

$$A_2=\frac{S}{\sqrt2}\,[\Phi(E)-2\Phi(E-\varepsilon)+\Phi(E-2\varepsilon)] .$$

The table then yields $\varepsilon\operatorname{Re}A_2=$ −0.302 and $\varepsilon\operatorname{Im}A_2=$ −0.126. The same procedure gives the other lines. The last column is the share $\gamma R_n/\operatorname{Im}\Phi(E)$ of the sum (14).

| $n$ | $\varepsilon^2R_n$ | Share of the sum |
|---|---|---|
| 0 | 0.142 | 0.0769 |
| 1 | 0.333 | 0.180 |
| 2 | 0.107 | 0.0581 |
| 3 | 0.0755 | 0.0408 |
| 4 | 0.210 | 0.114 |

By (14) the lines with $n>4$ carry the remaining share of 0.530.

**Far below resonance.** At $E=$ 2.2 eV the detuning is $\delta=$ 0.800 eV, or 16.0 phonon quanta. The leading law gives

- $\varepsilon^2R_1\simeq S\,(\varepsilon/\delta)^4=$ 4.58 × 10⁻⁵,
- $\varepsilon^2R_2\simeq 2S^2(\varepsilon/\delta)^6=$ 1.07 × 10⁻⁶.

The full sum (9) gives 0.475 times the first value and 0.287 times the second. Both factors lie below 1, as the bound (10) requires. The law also gives the ratio of successive lines,

$$\frac{R_{n+1}}{R_n}\simeq(n+1)\,S\,\frac{\varepsilon^2}{\delta^2},$$

which for $n=1$ equals 0.0234 in this model.